Student: I want the energy of Ps⁻, two electrons and a positron, or of Ps₂, two electrons and two positrons. You propose Gaussians in all the relative distances. Before any integral, what is the Hamiltonian?

Lecturer: Use hartree atomic units, so ħ, the electron mass, the elementary charge and 4πε₀ are 1. Premises: nonrelativistic particles of unit mass, Coulomb forces alone, zero total momentum. Take the last particle, number N, to be a positron, and set

xᵢ = rᵢ − r_N, i = 1 … n, n = N − 1.

The wavefunction depends on the xᵢ alone. By the chain rule, the gradient with respect to rᵢ is ∇ᵢ = ∂/∂xᵢ for i ≤ n, and the gradient with respect to r_N is −Σᵢ ∇ᵢ. With pᵢ = −i∇ᵢ the kinetic energy is

T = ½ Σᵢ pᵢ² + ½ (Σᵢ pᵢ)² = ½ Σᵢⱼ Λᵢⱼ pᵢ·pⱼ, Λᵢⱼ = δᵢⱼ + 1.

So Λ has 2 on the diagonal and 1 elsewhere, with n = 2 for Ps⁻ and n = 3 for Ps₂.

Student: And the potential? The distances are not all coordinates.

Lecturer: Each is the length of a linear combination w·x = Σᵢ wᵢxᵢ. For Ps⁻, with the electrons as 1 and 2:

attraction: w = (1,0), (0,1)
repulsion: w = (1,−1)

For Ps₂, with electrons 1 and 2 and positrons 3 and 4:

attraction: w = (1,0,0), (0,1,0), (1,0,−1), (0,1,−1)
repulsion: w = (1,−1,0), (0,0,1)

The potential is the sum of ∓1/|w·x|, minus for attraction and plus for repulsion. One integral for a general w therefore covers every term.

Student: Now the trial functions.

Lecturer: For a real, symmetric, positive definite n × n matrix A, let

φ_A(x) = exp(−xAx/2), xAx = Σᵢⱼ Aᵢⱼ xᵢ·xⱼ.

Off-diagonal elements of A correlate the particles. Take two such functions, with matrices A and B, and put C = A + B. Their product is exp(−xCx/2), and C is again positive definite.

Student: The exponent still couples the coordinates. How do you integrate it?

Lecturer: Write C = UDUᵀ with U orthogonal and D diagonal, with entries d_k > 0. The change of variables y = Uᵀx has unit Jacobian and gives xCx = Σ_k d_k y_k². Each y_k has three Cartesian components, and each component contributes √(2π/d_k). Hence the overlap is

S = ⟨φ_A|φ_B⟩ = Π_k (2π/d_k)^(3/2) = ((2π)ⁿ/det C)^(3/2).

The same variables give the second moments. Let an overbar denote the average with the normalised weight exp(−xCx/2)/S. Each Cartesian component of y_k has variance 1/d_k, and different components are uncorrelated. Summing three components and transforming back with x = Uy,

mean of x_k·x_l = 3 (C⁻¹)_kl.

Student: The kinetic energy has second derivatives. Won't they add another term?

Lecturer: Integrate by parts once. The Gaussians vanish at infinity, so no boundary term remains:

⟨φ_A|T|φ_B⟩ = ½ Σᵢⱼ Λᵢⱼ ∫ ∇ᵢφ_A · ∇ⱼφ_B d³ⁿx.

Since A is symmetric, ∇ᵢφ_A = −(Σ_k Aᵢ_k x_k) φ_A, and likewise for B. The two minus signs cancel:

⟨φ_A|T|φ_B⟩ = ½ Σᵢⱼ_kl Λᵢⱼ Aᵢ_k Bⱼ_l · 3 (C⁻¹)_kl S.

B and Λ are symmetric, so the sum is Σ Aᵢ_k (C⁻¹)_kl B_lj Λⱼᵢ, which is a trace:

⟨φ_A|T|φ_B⟩ = (3/2) Tr(A C⁻¹ B Λ) S.

Student: Exchange A and B and the trace looks different. T is Hermitian, so you have a problem.

Lecturer: Transpose the product inside the trace. A trace is unchanged by transposition and by cyclic permutation, so

Tr(B C⁻¹ A Λ) = Tr(Λ A C⁻¹ B) = Tr(A C⁻¹ B Λ).

The matrix element is symmetric.

Student: Then the Coulomb term. It is singular, and it depends on one combination of all the coordinates.

Lecturer: Which is why we need the distribution of that one combination. Put r = w·x with w ≠ 0. Under the normalised Gaussian weight, a linear combination is again Gaussian with zero mean. Its three Cartesian components are independent, each with variance

1/c = wC⁻¹w = Σᵢⱼ wᵢ (C⁻¹)ᵢⱼ wⱼ.

So r has the density (c/2π)^(3/2) exp(−cr²/2), and

mean of 1/r = (c/2π)^(3/2) ∫₀^∞ 4πr exp(−cr²/2) dr = (c/2π)^(3/2) · 4π/c = √(2c/π).

The volume element r² dr removes the singularity. Restoring the overlap,

⟨φ_A| 1/|w·x| |φ_B⟩ = √(2c/π) S.

All matrix elements are now in closed form.

Student: But you still have to choose the exponents. If every trial choice means a full diagonalisation, what have the closed forms saved?

Lecturer: Add one function at a time. Suppose the present basis has K functions, and the Hamiltonian has been diagonalised in it. The orthonormal Ritz vectors |i⟩ satisfy ⟨i|H|j⟩ = eᵢδᵢⱼ. Draw the logarithms of the new exponents at random from a chosen interval; this gives a candidate |g⟩, which we normalise. Compute

oᵢ = ⟨i|g⟩, kᵢ = ⟨i|H|g⟩, ν² = 1 − Σᵢ |oᵢ|².

If g is linearly independent of the old basis, ν² > 0, and

|0⟩ = (|g⟩ − Σᵢ oᵢ|i⟩)/ν

is normalised and orthogonal to every |i⟩. Its matrix elements follow by substitution:

hᵢ = ⟨i|H|0⟩ = (kᵢ − eᵢoᵢ)/ν,
h₀ = ⟨0|H|0⟩ = (⟨g|H|g⟩ − 2 Re Σᵢ oᵢ*kᵢ + Σᵢ eᵢ|oᵢ|²)/ν².

Student: So you have a matrix of dimension K + 1. It still wants diagonalising.

Lecturer: It is diagonal except for its last row and column. For a vector c₀|0⟩ + Σᵢ cᵢ|i⟩ the eigenvalue equations are

(eᵢ − E)cᵢ + hᵢc₀ = 0,
Σᵢ hᵢ*cᵢ + (h₀ − E)c₀ = 0.

First let the eᵢ be distinct and every hᵢ nonzero. Then E cannot equal an old level eᵢ: row i would give c₀ = 0, the other rows would give cⱼ = 0 for j ≠ i, and the last row would give cᵢ = 0. So we may divide:

cᵢ = hᵢc₀/(E − eᵢ).

Here c₀ ≠ 0, since otherwise the whole vector vanishes. Insert this in the last equation:

E − h₀ = Σᵢ |hᵢ|²/(E − eᵢ).

One scalar equation replaces the diagonalisation.

Student: A scalar equation with K poles. How do you know you haven't missed a root?

Lecturer: Define F(E) = E − h₀ − Σᵢ |hᵢ|²/(E − eᵢ). Between poles,

F′(E) = 1 + Σᵢ |hᵢ|²/(E − eᵢ)² > 0.

Just above a pole F tends to −∞, and just below one it tends to +∞. It also tends to −∞ as E → −∞ and to +∞ as E → +∞. Each of the K + 1 intervals cut out by the poles therefore contains exactly one root:

E₁ < e₁ < E₂ < e₂ < … < e_K < E_(K+1).

Student: You assumed distinct levels and nonzero couplings. What if my candidate misses one of them?

Lecturer: If hᵢ = 0, then |i⟩ stays an eigenvector with its old energy eᵢ. If a level is degenerate, rotate its vectors so that at most one of them couples to |0⟩; the others stay eigenvectors too. Remove all these unchanged levels and apply the argument to the rest. Then put the same values back into both the old and the new list. At any energy, the difference between the numbers of old and new levels below it is unchanged by this. Interlacing survives, with ≤ in place of <.

Student: So a candidate can be useless but never harmful?

Lecturer: For the lowest Ritz energy, yes: E₁ ≤ e₁. If e₁ is nondegenerate and h₁ ≠ 0, the inequality is strict. The stochastic update is then:

1. Draw several candidates.
2. For each, compute h₀ and the hᵢ, and find the lowest root.
3. Keep the candidate with the lowest root.
4. Find all the roots for that candidate and form the new vectors from cᵢ = hᵢc₀/(E − eᵢ), normalised by |c₀|⁻² = F′(E).
5. Repeat with K + 1 functions.

The vectors in step 4 apply to the coupled levels; the unchanged levels keep their old vectors.

Student: Show me with Ps⁻. And don't forget that the electrons are fermions.

Lecturer: H contains no spin. For two electrons, a symmetric spatial function goes with the spin singlet and an antisymmetric one with the triplet, so both are allowed. Take

xAx = αx₁² + βx₂² + γ|x₁ − x₂|², α, β > 0, γ ≥ 0,

which is positive definite. In matrix form A₁₁ = α + γ, A₂₂ = β + γ and A₁₂ = −γ. We normalise each function, dividing each matrix element by √(S_AA S_BB). Exponents are in units of the inverse square of the Bohr radius.

Start with (α, β, γ) = (0.24, 0.060, 0) and its partner with α and β exchanged. By exchange symmetry, their normalised sum and difference are the old Ritz vectors, with energies

sum: −0.18109 hartree
difference: 0.020212 hartree

Let the candidate be (0.96, 0.060, 0.03). The new levels are

E₁ = −0.18676 hartree
E₂ = 0.019450 hartree
E₃ = 1.1355 hartree

They interlace the two old ones, and each satisfies the scalar equation.

Student: One candidate is hardly a calculation. Is Ps⁻ bound?

Lecturer: Repeat the addition on a fixed grid, so that you can reproduce the result. Let α and β each run over five values, 0.015 × 4ᵏ with k = 0 … 4. A layer is the set of all 25 pairs at one γ. The layers have γ = 0, 0.03 and 0.24. The lowest Ritz energies are

one layer: −0.25550 hartree
two layers: −0.25805 hartree
three layers: −0.25956 hartree

Each new layer amounts to 25 single additions, so interlacing forbids an increase.

Student: Lower than before isn't the same as bound. It must beat positronium plus a free electron.

Lecturer: Positronium has reduced mass 1/2, so its ground level is −1/4 hartree. The two electrons repel and form no bound pair, so by the HVZ theorem the continuum of Ps⁻ begins at −1/4. Our last value lies below that. By the min–max principle there is a bound state at or below it, and the energy needed to detach an electron is at least the difference, 0.00956 hartree or 0.260 eV.

Student: Does the same number serve for a negative trion in a semiconductor?

Lecturer: In a model with isotropic parabolic bands, equal electron and hole masses m*, and Coulomb forces divided by a relative permittivity εᵣ, yes. Measure lengths in L = εᵣ(mₑ/m*)a₀, with a₀ the Bohr radius. Then ħ²/(m*L²) and e²/(4πε₀εᵣL) both equal (m*/mₑ)/εᵣ² hartree, and the Hamiltonian divided by this energy is that of Ps⁻. For an assumed m* = 0.2 mₑ and an assumed εᵣ = 10, the lower bound on the model trion's detachment energy is 0.520 meV.